# Straight-Line Fitting and End Differencing of Shot-Noise-Limited Pixel Ramps: test program

```python
"""
Result under test: for n equally spaced non-destructive reads of a Poisson
charge ramp, an unweighted straight-line fit has slope variance
    R_n = (6/5) (n^2 + 1) / (n (n + 1))
times that of (last read - first read) / T; R_n tends to 6/5 for many reads.
Symbols: flux F (e-/s), read spacing d (s), span T = (n-1) d (s),
sigma = independent read noise per read (e- rms).
With read noise the two methods tie at F T = 10 sigma^2 for every n >= 4.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq
from scipy.stats import poisson


def read_times(n, spacing):
    return spacing * np.arange(1, n + 1)


def fit_weights(times):
    """Response of the least-squares slope to a unit change of each read."""
    return np.polyfit(times, np.eye(len(times)), 1)[0]


def end_weights(times):
    weights = np.zeros(len(times))
    weights[0], weights[-1] = -1.0, 1.0
    return weights / (times[-1] - times[0])


def covariance(times, flux, sigma=0.0):
    return flux * np.minimum.outer(times, times) + sigma**2 * np.eye(len(times))


def variance(weights, cov):
    return weights @ cov @ weights


def ratio_from_matrix(times, cov):
    return variance(fit_weights(times), cov) / variance(end_weights(times), cov)


def ratio_formula(n):
    return 6 / 5 * (n**2 + 1) / (n * (n + 1))


# Rough typical inputs for a cooled hybrid infrared array at ground level
flux = 200.0             # e-/s
n_reads = 61
spacing = 1.0            # s
sigma = 15.0             # e- rms
full_well = 80000.0      # e-
curvature_loss = 0.03    # fractional signal loss at full well
dark = 0.05              # e-/s
drift_rms = 5.0          # e-
drift_time = 20.0        # s
temperature = 80.0       # K
capacitance_fF = 40.0    # fF
pixel_um = 18.0          # um
hits_per_cm2_min = 1.0   # cosmic-ray hits per cm2 and minute
hit_charge = 2000.0      # e- per hit

# Finite-n variance, increment weights and residual sum
table = {}
for n in (2, 3, 4, 8, 16, 61, 1000):
    t = read_times(n, 0.7)
    cov = covariance(t, 35.0)
    table[n] = ratio_from_matrix(t, cov)
    assert abs(table[n] / ratio_formula(n) - 1) < 1e-7
    assert np.isclose(variance(end_weights(t), cov), 35.0 / (t[-1] - t[0]))
    k = np.arange(1, n)
    steps = (np.arange(1, n + 1)[:, None] > k[None, :]).astype(float)
    step_slopes = np.polyfit(t, steps, 1)[0]
    assert np.allclose(step_slopes, 6 * k * (n - k) / (0.7 * n * (n**2 - 1)),
                       rtol=1e-7, atol=1e-12)
    jump_ratio = np.mean(step_slopes**2) * (t[-1] - t[0])**2
    assert abs(jump_ratio / table[n] - 1) < 1e-7
    exact_sum = sum(j**2 * (n - j)**2 for j in range(1, n))
    assert 30 * exact_sum == n * (n**4 - 1)
    if n > 2:
        design = np.column_stack([np.ones(n), t])
        residual_maker = np.eye(n) - design @ np.linalg.pinv(design)
        rss = np.trace(residual_maker @ cov)
        assert abs(rss / (35.0 * 0.7 * (n**2 - 4) / 15) - 1) < 1e-6
        reported = rss / (n - 2) / np.sum((t - t.mean())**2)
        factor = variance(fit_weights(t), cov) / reported
        assert abs(factor / (3 * (n**2 + 1) / (2 * (n + 2))) - 1) < 1e-6

# Many-read limit from the continuous covariance min(u, v)
u, v = sp.symbols("u v", positive=True)
half = sp.Rational(1, 2)
inner = sp.integrate(sp.expand(144 * (u - half) * (v - half) * u), (u, 0, v))
limit = 2 * sp.integrate(sp.expand(inner), (v, 0, 1))
assert limit == sp.Rational(6, 5)
arrival = sp.integrate(12 * (v - half), (v, u, 1))
assert sp.expand(arrival - 6 * u * (1 - u)) == 0
assert 0 < float(limit) - table[1000] < 0.002

# Worked example: ideal shot-noise-limited ramp
t = read_times(n_reads, spacing)
span = t[-1] - t[0]
w_fit, w_end = fit_weights(t), end_weights(t)
shot = covariance(t, flux)
var_fit, var_end = variance(w_fit, shot), variance(w_end, shot)
ratio = var_fit / var_end
longer = t * ratio
assert np.isclose(variance(fit_weights(longer), covariance(longer, flux)), var_end)

# Best linear estimate and information bound
design = np.column_stack([np.ones(n_reads), t])
inv_design = np.linalg.solve(shot, design)
gls = np.linalg.solve(design.T @ inv_design, inv_design.T)[1]
assert np.allclose(gls, w_end, atol=1e-9)
counts = np.arange(0, 600)
h = 1e-3
score = (poisson.logpmf(counts, (flux + h) * spacing)
         - poisson.logpmf(counts, (flux - h) * spacing)) / (2 * h)
information = (n_reads - 1) * np.sum(poisson.pmf(counts, flux * spacing) * score**2)
assert abs(1 / information / var_end - 1) < 1e-5

# Read noise and the tie between the two methods
read_fit = variance(w_fit, sigma**2 * np.eye(n_reads))
read_end = variance(w_end, sigma**2 * np.eye(n_reads))
assert np.isclose(read_end, 2 * sigma**2 / span**2)
assert np.isclose(read_fit, 12 * sigma**2 * (n_reads - 1)
                  / (n_reads * (n_reads + 1) * span**2))
ties = {}
for n in (4, 7, n_reads):
    tn = read_times(n, spacing)

    def excess(rate):
        cov_n = covariance(tn, rate, sigma)
        return variance(fit_weights(tn), cov_n) - variance(end_weights(tn), cov_n)

    assert excess(1e-3) < 0 < excess(1e4)
    ties[n] = brentq(excess, 1e-3, 1e4) * (tn[-1] - tn[0])
    assert abs(ties[n] / (10 * sigma**2) - 1) < 1e-6
ratio_read = ratio_from_matrix(t, covariance(t, flux, sigma))

# Error that the fit would report from its residuals
residual_maker = np.eye(n_reads) - design @ np.linalg.pinv(design)
sum_tt = np.sum((t - t.mean())**2)
reported_var = np.trace(residual_maker @ shot) / (n_reads - 2) / sum_tt

# Sizes of neglected effects
reset_noise = (np.sqrt(constants.k * temperature * capacitance_fF * 1e-15)
               / constants.e)
hit_rate = hits_per_cm2_min / 60 * (pixel_um * 1e-4)**2
hit_variance_rate = hit_rate * hit_charge**2
drift_cov = drift_rms**2 * np.exp(-np.abs(np.subtract.outer(t, t)) / drift_time)
drift_fit, drift_end = variance(w_fit, drift_cov), variance(w_end, drift_cov)
curve = curvature_loss / full_well
mean_signal = flux * t - curve * ((flux * t)**2 + flux * t)
bias_fit = w_fit @ mean_signal / flux - 1
bias_end = w_end @ mean_signal / flux - 1
assert np.isclose(bias_fit, bias_end, rtol=1e-7)
gain = 1 - 2 * curve * flux * t
ratio_curve = ratio_from_matrix(t, np.outer(gain, gain) * shot)
all_rate = flux + dark + hit_variance_rate
all_cov = (np.outer(gain, gain) * covariance(t, all_rate)
           + sigma**2 * np.eye(n_reads) + drift_cov)
ratio_all = ratio_from_matrix(t, all_cov)

# Simulated Poisson ramps, with a random reset offset in each
rng = np.random.default_rng(20)
trials = 60000
charge = np.cumsum(rng.poisson(flux * spacing, (trials, n_reads)), axis=1).astype(float)
reads = charge + rng.normal(0, reset_noise, (trials, 1))
sim_fit, sim_end = reads @ w_fit, reads @ w_end
sim_ratio = sim_fit.var() / sim_end.var()
assert abs(sim_ratio / ratio - 1) < 0.015
assert abs(sim_fit.mean() - flux) < 0.05 and abs(sim_end.mean() - flux) < 0.05
centred = reads - reads.mean(axis=1, keepdims=True)
sim_rss = np.sum(centred**2, axis=1) - sim_fit**2 * sum_tt
sim_reported = sim_rss.mean() / (n_reads - 2) / sum_tt
assert abs(sim_reported / reported_var - 1) < 0.02
curved = charge - curve * charge**2
sim_curve = (curved @ w_fit).var() / (curved @ w_end).var()
assert abs(sim_curve / sim_ratio - ratio_curve / ratio) < 5e-4
reads += rng.normal(0, sigma, reads.shape)
sim_read = (reads @ w_fit).var() / (reads @ w_end).var()
assert abs(sim_read / ratio_read - 1) < 0.015

print("INPUTS (rough typical values)")
print(f"flux = {flux:.0f} e-/s")
print(f"number of reads = {n_reads}")
print(f"read spacing = {spacing:.1f} s")
print(f"read noise = {sigma:.0f} e- rms")
print(f"full well = {full_well:.0f} e-")
print(f"signal loss at full well = {100 * curvature_loss:.1f} %")
print(f"dark current = {dark:.2f} e-/s")
print(f"slow drift = {drift_rms:.0f} e- rms")
print(f"drift correlation time = {drift_time:.0f} s")
print(f"temperature = {temperature:.0f} K")
print(f"node capacitance = {capacitance_fF:.0f} fF")
print(f"pixel pitch = {pixel_um:.0f} um")
print(f"cosmic-ray hits = {hits_per_cm2_min:.0f} per cm2 per min")
print(f"charge per hit = {hit_charge:.0f} e-")
print("VARIANCE RATIO, fit / difference (no unit)")
for n, value in table.items():
    print(f"n = {n}: {value:.5f}")
print(f"many-read limit = {limit} = {float(limit):.1f}")
print("SHOT-LIMITED EXAMPLE")
print(f"span T = {span:.0f} s")
print(f"charge between end reads = {flux * span:.0f} e-")
print(f"difference variance = {var_end:.4f} (e-/s)^2")
print(f"fit variance = {var_fit:.4f} (e-/s)^2")
print(f"difference error = {np.sqrt(var_end):.3f} e-/s rms")
print(f"fit error = {np.sqrt(var_fit):.3f} e-/s rms")
print(f"extra span for equal error, same n = {span * (ratio - 1):.2f} s")
print(f"simulated ramps = {trials}")
print(f"simulated variance ratio = {sim_ratio:.3f}")
print(f"error reported by fit = {np.sqrt(reported_var):.3f} e-/s rms")
print(f"true / reported fit variance = {var_fit / reported_var:.1f}")
print("READ NOISE")
print(f"added difference variance = {read_end:.4f} (e-/s)^2")
print(f"added fit variance = {read_fit:.4f} (e-/s)^2")
print(f"ratio with read noise = {ratio_read:.4f}")
for n, value in ties.items():
    print(f"tie charge, n = {n}: {value:.1f} e-")
print(f"tie flux, example = {ties[n_reads] / span:.1f} e-/s")
print("OTHER NEGLECTED EFFECTS")
print(f"drift: difference variance + {drift_end:.5f} (e-/s)^2")
print(f"drift: fit variance + {drift_fit:.5f} (e-/s)^2")
print(f"dark current / flux = {100 * dark / flux:.3f} %")
print(f"hit probability in span = {hit_rate * span:.2e}")
print(f"hit variance / shot variance = {100 * hit_variance_rate / flux:.3f} %")
print(f"largest mean charge / full well = {100 * flux * t[-1] / full_well:.2f} %")
print(f"curvature bias, difference = {100 * bias_end:.3f} %")
print(f"curvature bias, fit = {100 * bias_fit:.3f} %")
print(f"ratio with curvature only = {ratio_curve:.4f}")
print(f"reset noise, cancels = {reset_noise:.1f} e- rms")
print(f"ratio with all sized effects = {ratio_all:.4f}")
print("success")
```

Running it gives:

```
INPUTS (rough typical values)
flux = 200 e-/s
number of reads = 61
read spacing = 1.0 s
read noise = 15 e- rms
full well = 80000 e-
signal loss at full well = 3.0 %
dark current = 0.05 e-/s
slow drift = 5 e- rms
drift correlation time = 20 s
temperature = 80 K
node capacitance = 40 fF
pixel pitch = 18 um
cosmic-ray hits = 1 per cm2 per min
charge per hit = 2000 e-
VARIANCE RATIO, fit / difference (no unit)
n = 2: 1.00000
n = 3: 1.00000
n = 4: 1.02000
n = 8: 1.08333
n = 16: 1.13382
n = 61: 1.18096
n = 1000: 1.19880
many-read limit = 6/5 = 1.2
SHOT-LIMITED EXAMPLE
span T = 60 s
charge between end reads = 12000 e-
difference variance = 3.3333 (e-/s)^2
fit variance = 3.9365 (e-/s)^2
difference error = 1.826 e-/s rms
fit error = 1.984 e-/s rms
extra span for equal error, same n = 10.86 s
simulated ramps = 60000
simulated variance ratio = 1.184
error reported by fit = 0.211 e-/s rms
true / reported fit variance = 88.6
READ NOISE
added difference variance = 0.1250 (e-/s)^2
added fit variance = 0.0119 (e-/s)^2
ratio with read noise = 1.1417
tie charge, n = 4: 2250.0 e-
tie charge, n = 7: 2250.0 e-
tie charge, n = 61: 2250.0 e-
tie flux, example = 37.5 e-/s
OTHER NEGLECTED EFFECTS
drift: difference variance + 0.01320 (e-/s)^2
drift: fit variance + 0.01650 (e-/s)^2
dark current / flux = 0.025 %
hit probability in span = 3.24e-06
hit variance / shot variance = 0.108 %
largest mean charge / full well = 15.25 %
curvature bias, difference = -0.465 %
curvature bias, fit = -0.465 %
ratio with curvature only = 1.1826
reset noise, cancels = 41.5 e- rms
ratio with all sized effects = 1.1431
success
```
